# Carrier capture through a quartic configuration-coordinate potential on a grid: a numerical check

```python
"""Hole capture by multiphonon emission through an anharmonic potential.

Result under test:
  C = (2 pi/hbar) V W^2 sum_mn w_m |<m_i|Q|n_f>|^2 g_sigma(E_fn - E_im)
Q       mass-weighted coordinate, amu^0.5 angstrom (initial minimum at 0)
V_i(Q)  = GAP + curvature_i Q^2/2          (carrier free)
V_f(Q)  = curvature_f x^2/2 + beta x^4,    x = Q - SHIFT (carrier captured)
W       electron-phonon coupling for one carrier in the supercell volume V
w_m     Boltzmann weights; g_sigma: normalized Gaussian of width sigma
KAPPA   hbar^2/(amu angstrom^2) in eV, so kinetic energy = -(KAPPA/2) d2/dQ2
Both vibrational problems are solved on one sinc grid.  Checks: ladder-operator
recursions, an oscillator basis, perturbation theory and the classical limit.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

EV = sc.e
AMU = sc.physical_constants["atomic mass constant"][0]
KB = sc.k / EV
HBAR_EVS = sc.hbar / EV
KAPPA = sc.hbar**2 / (AMU * 1e-20) / EV

GAP = 1.0            # eV, difference of the potential minima
SHIFT = 1.6          # amu^0.5 angstrom
PHONON_I = 0.035     # eV
PHONON_F = 0.040     # eV
COUPLING = 0.06      # eV/(amu^0.5 angstrom)
VOLUME_NM3 = 1.1
BETA = 0.002         # eV/(amu^2 angstrom^4)
SIGMA = 0.020        # eV
TEMP = 300.0         # K
STEP = 0.04          # amu^0.5 angstrom
HALF_WIDTH = 6.8     # amu^0.5 angstrom
N_I, N_F, N_BASIS = 44, 80, 160


def make_grid(step):
    half = int(round(HALF_WIDTH / step))
    return SHIFT + step * np.arange(-half, half + 1)


def solve_grid(potential, grid, count):
    step = grid[1] - grid[0]
    index = np.arange(len(grid))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = 1.0 - 2.0 * (np.abs(diff) % 2)
    kinetic = KAPPA * sign / (step * safe)**2
    np.fill_diagonal(kinetic, KAPPA * np.pi**2 / (6 * step**2))
    return eigh(kinetic + np.diag(potential), subset_by_index=[0, count - 1])


def initial_potential(q, gap=GAP, beta_i=0.0):
    return gap + 0.5 * PHONON_I**2 / KAPPA * q**2 + beta_i * q**4


def final_potential(q, beta, phonon=PHONON_F, cubic=0.0):
    x = q - SHIFT
    return 0.5 * phonon**2 / KAPPA * x**2 + cubic * x**3 + beta * x**4


def thermal_terms(e_i, e_f, temp, sigma):
    weight = np.exp(-(e_i - e_i[0]) / (KB * temp))
    weight /= weight.sum()
    mismatch = e_f[None, :] - e_i[:, None]
    gauss = np.exp(-0.5 * (mismatch / sigma)**2) / (sigma * np.sqrt(2 * np.pi))
    return weight[:, None] * gauss, mismatch


def line_function(beta, temp=TEMP, sigma=SIGMA, gap=GAP, beta_i=0.0,
                  phonon=PHONON_F, cubic=0.0, step=STEP, linear=True):
    grid = make_grid(step)
    e_i, u_i = solve_grid(initial_potential(grid, gap, beta_i), grid, N_I)
    e_f, u_f = solve_grid(final_potential(grid, beta, phonon, cubic), grid, N_F)
    operator = grid if linear else np.ones_like(grid)
    element = u_i.T @ (operator[:, None] * u_f)
    factor, _ = thermal_terms(e_i, e_f, temp, sigma)
    return np.sum(factor * element**2)


def capture(*args, **kwargs):
    prefactor = 2 * np.pi / HBAR_EVS * VOLUME_NM3 * 1e-21 * COUPLING**2
    return prefactor * line_function(*args, **kwargs)


def harmonic_overlaps(rows, columns):
    """Overlaps of displaced, distorted oscillators from ladder operators."""
    mp.mp.dps = 60
    ei, ef = mp.mpf(PHONON_I), mp.mpf(PHONON_F)
    kap, disp = mp.mpf(KAPPA), mp.mpf(SHIFT)
    ratio = mp.sqrt(ei / ef)
    c, s = (ratio + 1 / ratio) / 2, (ratio - 1 / ratio) / 2
    delta = disp * mp.sqrt(ei / (2 * kap))
    root = [mp.sqrt(k) for k in range(max(rows, columns) + 2)]
    table = [[mp.mpf(0)] * columns for _ in range(rows)]
    table[0][0] = (mp.sqrt(2 * mp.sqrt(ei * ef) / (ei + ef))
                   * mp.exp(-ei * ef * disp**2 / (2 * kap * (ei + ef))))
    for m in range(rows - 1):
        below = table[m - 1][0] if m else mp.mpf(0)
        table[m + 1][0] = (delta * (1 - s / c) * table[m][0]
                           + s / c * root[m] * below) / root[m + 1]
    for n in range(columns - 1):
        for m in range(rows):
            value = -delta * table[m][n]
            if m:
                value += root[m] * table[m - 1][n]
            if n:
                value -= s * root[n] * table[m][n - 1]
            table[m][n + 1] = value / (c * root[n + 1])
    return np.array([[float(v) for v in row] for row in table])


def crossing(beta):
    """Crossing point, barrier and the two slopes there."""
    q = brentq(lambda y: final_potential(y, beta) - initial_potential(y),
               -2.5, 0.0, xtol=1e-14)
    x = q - SHIFT
    slope_i = PHONON_I**2 / KAPPA * q
    slope_f = PHONON_F**2 / KAPPA * x + 4 * beta * x**3
    return q, initial_potential(q) - GAP, slope_i, slope_f


def classical_line(beta, temp):
    q, barrier, slope_i, slope_f = crossing(beta)
    density = (PHONON_I / np.sqrt(2 * np.pi * KAPPA * KB * temp)
               * np.exp(-barrier / (KB * temp)))
    return density * q**2 / abs(slope_i - slope_f)


# Unit constant by a second route, through atomic units
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
assert abs(hartree * sc.m_e / AMU * bohr**2 / KAPPA - 1) < 1e-7

# Harmonic limit: energies, overlaps and Q elements on the grid
s_all = harmonic_overlaps(N_I + 1, N_BASIS)
m_index = np.arange(N_I)
q_harm = np.sqrt(KAPPA / (2 * PHONON_I)) * (
    np.sqrt(m_index + 1)[:, None] * s_all[1:N_I + 1]
    + np.sqrt(m_index)[:, None] * s_all[np.maximum(m_index - 1, 0)])
grid = make_grid(STEP)
ei_grid, ui = solve_grid(initial_potential(grid), grid, N_I)
ef_grid, uf = solve_grid(final_potential(grid, 0.0), grid, N_F)
energy_error = max(
    np.max(np.abs(ei_grid - GAP - PHONON_I * (m_index + 0.5))),
    np.max(np.abs(ef_grid - PHONON_F * (np.arange(N_F) + 0.5))))
q_error = np.max(np.abs(np.abs(ui.T @ (grid[:, None] * uf))
                        - np.abs(q_harm[:, :N_F])))
assert energy_error < 1e-8 and q_error < 1e-7
steps = (0.12, 0.08, 0.04)
overlap_errors = []
for step in steps:
    g = make_grid(step)
    left = solve_grid(initial_potential(g), g, 10)[1]
    right = solve_grid(final_potential(g, 0.0), g, 40)[1]
    overlap_errors.append(np.max(np.abs(np.abs(left.T @ right)
                                        - np.abs(s_all[:10, :40]))))
assert overlap_errors[0] > 1e-3 and overlap_errors[2] < 1e-9

# Quartic potential: grid overlaps against an oscillator basis
size = N_BASIS + 4
x_matrix = np.diag(np.sqrt(np.arange(1, size)), 1)
x_matrix = np.sqrt(KAPPA / (2 * PHONON_F)) * (x_matrix + x_matrix.T)
x4 = np.linalg.matrix_power(x_matrix, 4)[:N_BASIS, :N_BASIS]
e_basis = PHONON_F * (np.arange(N_BASIS) + 0.5)
e_anh, c_anh = eigh(np.diag(e_basis) + BETA * x4)
e_quartic, u_quartic = solve_grid(final_potential(grid, BETA), grid, N_F)
basis_error = np.max(np.abs(np.abs(s_all[:20] @ c_anh[:, :45])
                            - np.abs(ui[:, :20].T @ u_quartic[:, :45])))
assert basis_error < 1e-8
assert np.max(np.abs(e_anh[:45] - e_quartic[:45])) < 1e-8

# First-order level shift and slope of ln C, against grid differences
db = 1e-5
level = 25
e_plus = solve_grid(final_potential(grid, db), grid, N_F)[0]
e_minus = solve_grid(final_potential(grid, -db), grid, N_F)[0]
shift_rate = 3 * (KAPPA / (2 * PHONON_F))**2 * (2 * level**2 + 2 * level + 1)
assert abs((e_plus - e_minus)[level] / (2 * db) / shift_rate - 1) < 1e-4
denominator = e_basis[None, :] - e_basis[:, None]
np.fill_diagonal(denominator, np.inf)
dq = (q_harm @ (x4 / denominator))[:, :N_F]
qh = q_harm[:, :N_F]
factor, mismatch = thermal_terms(GAP + PHONON_I * (m_index + 0.5),
                                 e_basis[:N_F], TEMP, SIGMA)
total = np.sum(factor * qh**2)
slope_element = np.sum(2 * factor * qh * dq) / total
slope_level = np.sum(-factor * qh**2 * mismatch / SIGMA**2
                     * np.diag(x4)[None, :N_F]) / total
slope_theory = slope_element + slope_level
slope_grid = np.log(line_function(db) / line_function(-db)) / (2 * db)
assert abs(slope_theory - slope_grid) < 1e-3 * abs(slope_grid) + 1e-2

# Classical crossing: barrier derivative and high-temperature limit
qc0, barrier0, si0, sf0 = crossing(0.0)
qc, barrier, si, sf = crossing(BETA)
barrier_slope = si0 * (qc0 - SHIFT)**4 / (si0 - sf0)
barrier_fd = (crossing(db)[1] - crossing(-db)[1]) / (2 * db)
assert abs(barrier_fd / barrier_slope - 1) < 1e-4
HOT = 1500.0
hot_q = line_function(BETA, temp=HOT)
hot_ratio = hot_q / classical_line(BETA, HOT)
cold_ratio = line_function(BETA) / classical_line(BETA, TEMP)
# remaining difference: quantum terms of order (phonon energy/kT)^2
assert abs(hot_ratio - 1) < 0.08 and cold_ratio - 1 > abs(hot_ratio - 1)
hot_change_q = np.log(hot_q / line_function(0.0, temp=HOT))
hot_change_c = np.log(classical_line(BETA, HOT) / classical_line(0.0, HOT))
assert abs(hot_change_q - hot_change_c) < 0.03

# Quartic scan, fitting choice, role of the linear coupling, smearing
scan = {b: capture(b) for b in (-0.002, -0.001, 0.0, 0.001, 0.002)}
c_main, c_harm = scan[BETA], scan[0.0]
assert abs(capture(BETA, step=0.05) / c_main - 1) < 1e-6
phonon_refit = np.sqrt(PHONON_F**2 + 2 * BETA * SHIFT**2 * KAPPA)
assert abs(final_potential(0.0, 0.0, phonon_refit)
           - final_potential(0.0, BETA)) < 1e-12
c_refit = capture(0.0, phonon=phonon_refit)
assert abs(np.log(c_refit / c_main)) < abs(np.log(c_harm / c_main))
constant_gain = (line_function(BETA, linear=False)
                 / line_function(0.0, linear=False))
assert constant_gain > c_main / c_harm > 1
smear = {s: capture(BETA, sigma=s) for s in (0.008, 0.016, 0.024)}
assert max(abs(smear[s] / c_main - 1) for s in (0.016, 0.024)) < 0.12
narrow_gain = smear[0.008] / capture(0.0, sigma=0.008)

# Coulomb attraction: Sommerfeld factor checked by the radial equation
HOLE_MASS, PERMITTIVITY = 1.0, 10.0
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
rydberg_eff = rydberg * HOLE_MASS / PERMITTIVITY**2


def sommerfeld(gamma):
    return 2 * np.pi * gamma / (-np.expm1(-2 * np.pi * gamma))


gamma_test, start, end = 2.0, 1e-6, 400.0
wave = solve_ivp(lambda r, y: [y[1], -(1 + 2 * gamma_test / r) * y[0]],
                 (start, end), [start * (1 - gamma_test * start),
                                1 - 2 * gamma_test * start],
                 method="DOP853", rtol=1e-9, atol=1e-12)
k_end = np.sqrt(1 + 2 * gamma_test / end)
amplitude2 = wave.y[0, -1]**2 * k_end + wave.y[1, -1]**2 / k_end
assert abs(1 / amplitude2 / sommerfeld(gamma_test) - 1) < 1e-3
kt = KB * TEMP
# substitution energy = kT t^2 removes the square-root endpoint
coulomb_factor = quad(
    lambda t: 4 / np.sqrt(np.pi) * t**2 * np.exp(-t**2)
    * sommerfeld(np.sqrt(rydberg_eff / kt) / t), 1e-9, 8.0)[0]

# Other neglected effects, each as a ratio to the main result
kinetic_ratio = capture(BETA, gap=GAP + 1.5 * kt) / c_main
gap_ratio = capture(BETA, gap=GAP + 0.1) / c_main
cubic_value = BETA * (qc - SHIFT)
cubic_ratio = capture(BETA, cubic=cubic_value) / c_main
initial_ratio = capture(BETA, beta_i=BETA) / c_main
band_density = 2 * (HOLE_MASS * sc.m_e * sc.k * TEMP
                    / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
HOLE_DENSITY = 1e18
passage = (2 * np.pi * (COUPLING * qc)**2
           / (np.sqrt(KAPPA * kt) * abs(si - sf))
           * VOLUME_NM3 * 1e-21 * HOLE_DENSITY)
assert passage * coulomb_factor < 0.2

print(f"kappa = hbar^2/(amu A^2): {KAPPA*1e3:.4f} meV")
print(f"minima difference {GAP:.2f} eV; shift D {SHIFT:.2f} amu^0.5 A")
print(f"phonons i, f: {PHONON_I*1e3:.0f}, {PHONON_F*1e3:.0f} meV")
print(f"W {COUPLING:.3f} eV/(amu^0.5 A); V {VOLUME_NM3:.2f} nm^3")
print(f"sigma {SIGMA*1e3:.0f} meV; T {TEMP:.0f} K; kT {kt*1e3:.2f} meV")
print(f"main beta {BETA:.4f} eV/(amu^2 A^4)")
print(f"grid step {STEP:.2f} amu^0.5 A; points {len(grid)}")
print(f"states used: initial {N_I}, final {N_F}")
print(f"harmonic final energy at Q=0: {final_potential(0.0,0.0):.4f} eV")
for step, error in zip(steps, overlap_errors):
    cutoff = KAPPA * np.pi**2 / (2 * step**2)
    print(f"step {step:.2f}: cutoff {cutoff:.2f} eV, overlap error {error:.1e}")
print(f"largest harmonic energy error: {energy_error:.1e} eV")
print(f"largest harmonic Q-element error: {q_error:.1e} amu^0.5 A")
print(f"quartic overlap error, grid vs basis: {basis_error:.1e}")
print(f"harmonic overlap <0|25>: {s_all[0,25]:.5f}")
print(f"level 25 shift at main beta, first order: {BETA*shift_rate*1e3:.2f} meV")
print(f"crossing Q, beta=0 and main: {qc0:.4f}, {qc:.4f} amu^0.5 A")
print(f"barrier, beta=0 and main: {barrier0*1e3:.2f}, {barrier*1e3:.2f} meV")
print(f"quartic energy at main crossing: {BETA*(qc-SHIFT)**4*1e3:.1f} meV")
print(f"barrier change per 0.001 beta: {barrier_slope:.3f} meV")
print(f"ln C slope per 0.001 beta, theory: {slope_theory/1e3:.4f}")
print(f"ln C slope per 0.001 beta, grid: {slope_grid/1e3:.4f}")
print(f"  level part {slope_level/1e3:.4f}, element part {slope_element/1e3:.4f}")
for b, value in scan.items():
    print(f"beta {b:+.3f}: C {value:.3e} cm^3/s, ratio {value/c_harm:.3f}")
print(f"C at 400 K, main beta: {capture(BETA,temp=400.0):.3e} cm^3/s")
print(f"harmonic refit: phonon {phonon_refit*1e3:.3f} meV")
print(f"C refit/C quartic {c_refit/c_main:.3f}; dropped {c_harm/c_main:.3f}")
print(f"quartic gain with constant coupling: {constant_gain:.3f}")
print(f"classical ln change, barrier: {(barrier0-barrier)/kt:+.3f}")
print(f"classical ln change, coupling: {2*np.log(qc/qc0):+.3f}")
print(f"classical ln change, slopes: {np.log(abs((si0-sf0)/(si-sf))):+.3f}")
print(f"quantum/classical: 300 K {cold_ratio:.3f}; 1500 K {hot_ratio:.3f}")
print(f"1500 K ln change: quantum {hot_change_q:+.4f}, class. {hot_change_c:+.4f}")
for s, value in smear.items():
    print(f"sigma {s*1e3:.0f} meV: C/C(20 meV) {value/c_main:.3f}")
print(f"quartic gain at sigma 8 meV: {narrow_gain:.3f}")
print(f"rough hole mass {HOLE_MASS:.1f} m_e; permittivity {PERMITTIVITY:.0f}")
print(f"effective Rydberg: {rydberg_eff*1e3:.1f} meV")
print(f"Sommerfeld factor at 300 K: {coulomb_factor:.2f}")
print(f"C with Sommerfeld factor: {c_main*coulomb_factor:.3e} cm^3/s")
print(f"ratio, gap raised by 1.5 kT: {kinetic_ratio:.3f}")
print(f"ratio, gap raised by 0.1 eV: {gap_ratio:.3f}")
print(f"cubic term {cubic_value:.5f} eV/(amu^1.5 A^3): ratio {cubic_ratio:.3f}")
print(f"ratio, main beta also in initial surface: {initial_ratio:.3f}")
print(f"band density of states at 300 K: {band_density:.2e} cm^-3")
print(f"passage probability at {HOLE_DENSITY:.0e} cm^-3: {passage:.2e}")
print(f"same with Sommerfeld factor: {passage*coulomb_factor:.2e}")
print("checks complete")
```

Output:

```
kappa = hbar^2/(amu A^2): 4.1802 meV
minima difference 1.00 eV; shift D 1.60 amu^0.5 A
phonons i, f: 35, 40 meV
W 0.060 eV/(amu^0.5 A); V 1.10 nm^3
sigma 20 meV; T 300 K; kT 25.85 meV
main beta 0.0020 eV/(amu^2 A^4)
grid step 0.04 amu^0.5 A; points 341
states used: initial 44, final 80
harmonic final energy at Q=0: 0.4899 eV
step 0.12: cutoff 1.43 eV, overlap error 5.5e-02
step 0.08: cutoff 3.22 eV, overlap error 9.6e-15
step 0.04: cutoff 12.89 eV, overlap error 3.8e-14
largest harmonic energy error: 6.7e-14 eV
largest harmonic Q-element error: 1.4e-13 amu^0.5 A
quartic overlap error, grid vs basis: 4.7e-14
harmonic overlap <0|25>: -0.03094
level 25 shift at main beta, first order: 21.31 meV
crossing Q, beta=0 and main: -0.7875, -0.7044 amu^0.5 A
barrier, beta=0 and main: 90.86, 72.71 meV
quartic energy at main crossing: 56.4 meV
barrier change per 0.001 beta: -10.976 meV
ln C slope per 0.001 beta, theory: 0.1150
ln C slope per 0.001 beta, grid: 0.1150
  level part 0.0329, element part 0.0821
beta -0.002: C 1.577e-09 cm^3/s, ratio 0.698
beta -0.001: C 1.965e-09 cm^3/s, ratio 0.869
beta +0.000: C 2.260e-09 cm^3/s, ratio 1.000
beta +0.001: C 2.523e-09 cm^3/s, ratio 1.116
beta +0.002: C 2.808e-09 cm^3/s, ratio 1.242
C at 400 K, main beta: 3.988e-09 cm^3/s
harmonic refit: phonon 40.532 meV
C refit/C quartic 0.927; dropped 0.805
quartic gain with constant coupling: 1.551
classical ln change, barrier: +0.702
classical ln change, coupling: -0.223
classical ln change, slopes: -0.124
quantum/classical: 300 K 1.436; 1500 K 1.013
1500 K ln change: quantum -0.1780, class. -0.2068
sigma 8 meV: C/C(20 meV) 0.985
sigma 16 meV: C/C(20 meV) 1.009
sigma 24 meV: C/C(20 meV) 0.996
quartic gain at sigma 8 meV: 1.272
rough hole mass 1.0 m_e; permittivity 10
effective Rydberg: 136.1 meV
Sommerfeld factor at 300 K: 16.27
C with Sommerfeld factor: 4.567e-08 cm^3/s
ratio, gap raised by 1.5 kT: 0.818
ratio, gap raised by 0.1 eV: 0.544
cubic term -0.00461 eV/(amu^1.5 A^3): ratio 1.147
ratio, main beta also in initial surface: 0.989
band density of states at 300 K: 2.51e+19 cm^-3
passage probability at 1e+18 cm^-3: 1.54e-03
same with Sommerfeld factor: 2.50e-02
checks complete
```
